# Choosing the ray angle for Jost functions and resonance zeros: a program that tests the result

```python
"""Jost functions at complex momentum from Riccati-Hankel coefficients.

Result under test: write the regular radial solution as
    u = [h+(kr) F+(r) + h-(kr) F-(r)] / 2,   F+ = F- = 1 at the origin,
for u'' + [k^2 - l(l+1)/r^2 - V(r)] u = 0, with h+- = j +- i n.
Let V be analytic and decay faster than 1/r in the whole sector from
the positive real axis to the ray r = x exp(i theta).  If Im(k r) >= 0
on the ray, F- tends there to the Jost function f(k), continued
analytically from real k.  Its zeros with Re k > 0 and Im k < 0 are
resonances, E - i Gamma/2 = k^2/2.
Atomic units; V = 2 U, where U is the potential energy in hartree.
G+- denotes the derivative of F+- with respect to k at fixed r.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.linalg import eigvals
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
TIME_AU = physical_constants["atomic unit of time"][0]
STRENGTH = 7.5
X_START, X_END = 1e-6, 50.0


def barrier(r):
    """Potential energy U(r) in hartree."""
    return STRENGTH * r**2 * np.exp(-r)


def barrier_reduced(r):
    return 2 * barrier(r)


def riccati_hankel(l, z, sign):
    """Value and z-derivative of h+ (sign=1) or h- (sign=-1)."""
    lower = np.exp(sign * 1j * z)
    h = -sign * 1j * lower
    for n in range(l):
        lower, h = h, (2 * n + 1) / z * h - lower
    return h, lower - l / z * h


def jost(l, momenta, V, theta=None, x_end=X_END):
    """Rows F+, F-, G+, G- at x_end; default angle makes k r real."""
    k = np.atleast_1d(np.asarray(momenta, dtype=complex))
    angle = -np.angle(k) if theta is None else theta * np.ones(k.size)
    phase = np.exp(1j * angle)

    def rhs(x, y):
        Fp, Fm, Gp, Gm = y.reshape(4, -1)
        r = x * phase
        hp, dhp = riccati_hankel(l, k * r, 1)
        hm, dhm = riccati_hankel(l, k * r, -1)
        c = phase * V(r) / (2j * k)
        w = hp * Fp + hm * Fm
        dw = r * (dhp * Fp + dhm * Fm) + hp * Gp + hm * Gm
        return np.concatenate([
            c * hm * w,
            -c * hp * w,
            c * ((r * dhm - hm / k) * w + hm * dw),
            -c * ((r * dhp - hp / k) * w + hp * dw)])

    one, zero = np.ones(k.size, complex), np.zeros(k.size, complex)
    sol = solve_ivp(rhs, (X_START, x_end),
                    np.concatenate([one, one, zero, zero]),
                    method="DOP853", rtol=1e-11, atol=1e-13,
                    first_step=1e-4, max_step=0.5)
    assert sol.success
    return sol.y[:, -1].reshape(4, -1)


def newton(l, k):
    """Zero of the Jost function and the sizes of the Newton steps."""
    sizes = []
    for _ in range(15):
        _, Fm, _, Gm = jost(l, k, barrier_reduced)[:, 0]
        step = -Fm / Gm
        k = k + step
        sizes.append(abs(step))
        if sizes[-1] < 1e-8:
            break
    assert sizes[-1] < 1e-8
    return k, sizes


def scaled_spectrum(l, theta=0.5, length=30.0, N=140):
    """Values of k^2 from complex scaling in Chebyshev collocation."""
    j = np.arange(N + 1)
    t = np.cos(np.pi * j / N)
    c = np.where((j == 0) | (j == N), 2.0, 1.0) * (-1.0)**j
    D = np.outer(c, 1 / c) / (t[:, None] - t[None, :] + np.eye(N + 1))
    D -= np.diag(D.sum(axis=1))
    D2 = (D @ D)[1:-1, 1:-1] * (2 / length)**2
    x = length * (1 + t[1:-1]) / 2
    kinetic = -D2 + np.diag(l * (l + 1) / x**2)
    H = np.exp(-2j * theta) * kinetic
    H = H + np.diag(barrier_reduced(x * np.exp(1j * theta)))
    return eigvals(H)


def show(label, z, unit):
    print(f"{label}: {z.real:.7f} {z.imag:+.7f}i {unit}")


# Exactly solvable s-wave case V = a exp(-r), at Im k < -1/2
a, k_test = -3.0, 1.0 - 0.8j


def exact(k):
    return mp.hyp0f1(1 - 2j * k, a)


def exponential(r):
    return a * np.exp(-r)


Fp, Fm, Gp, Gm = jost(0, k_test, exponential)[:, 0]
Fm_other = jost(0, k_test, exponential,
                theta=-np.angle(k_test) + 0.1)[1, 0]
f_exact = complex(exact(mp.mpc(k_test)))
fp_exact = complex(exact(-mp.mpc(k_test)))
df_exact = complex(mp.diff(exact, mp.mpc(k_test)))
assert abs(Fm - f_exact) < 1e-8
assert abs(Fm_other - f_exact) < 1e-8
assert abs(Fp - fp_exact) < 1e-8
assert abs(Gm - df_exact) < 1e-7
print(f"Exponential test: a = {a} bohr^-2, k = {k_test} bohr^-1")
print(f"Ray angle with k r real: {-np.angle(k_test):.4f} rad")
show("Jost function, ray", Fm, "")
show("Jost function, exact", f_exact, "")
print(f"Error at this angle: {abs(Fm - f_exact):.1e}")
print(f"Error at angle + 0.1 rad: {abs(Fm_other - f_exact):.1e}")
show("k-derivative, ray", Gm, "bohr")
print(f"Error of k-derivative: {abs(Gm - df_exact):.1e} bohr")

# Count zeros in a rectangle and obtain their power sums
left, right, bottom, top = 2.0, 4.0, -1.3, 0.4
corners = [left + 1j * bottom, right + 1j * bottom,
           right + 1j * top, left + 1j * top]
nodes, weights = np.polynomial.legendre.leggauss(24)
k_edge, w_edge = [], []
for start, end in zip(corners, corners[1:] + corners[:1]):
    k_edge.append((start + end) / 2 + (end - start) / 2 * nodes)
    w_edge.append((end - start) / 2 * weights)
k_edge, w_edge = np.concatenate(k_edge), np.concatenate(w_edge)
edge = jost(0, k_edge, barrier_reduced)
density = w_edge * edge[3] / edge[1] / (2j * np.pi)
count_raw = density.sum()
count = int(round(count_raw.real))
assert count > 0 and abs(count_raw - count) < 0.05
power = [np.sum(density * k_edge**p) for p in range(count + 1)]
elementary = [1.0 + 0j]
for n in range(1, count + 1):
    elementary.append(sum((-1)**(i - 1) * elementary[n - i] * power[i]
                          for i in range(1, n + 1)) / n)
estimates = np.roots([(-1)**n * e for n, e in enumerate(elementary)])
estimates = estimates[np.argsort(-estimates.imag)]

r_top = 2.0
assert barrier(r_top) > max(barrier(r_top - 0.01), barrier(r_top + 0.01))
print(f"Barrier: U = {STRENGTH} r^2 exp(-r) hartree, r in bohr")
print(f"Barrier top at {r_top} bohr: {barrier(r_top):.5f} hartree")
print(f"Rectangle: Re k {left} to {right}, Im k {bottom} to {top} bohr^-1")
print(f"Contour count: {count_raw.real:.6f} {count_raw.imag:+.1e}i")

# Newton refinement, compared with complex-scaled diagonalization
spectrum = scaled_spectrum(0)
zeros = []
for number, estimate in enumerate(estimates, 1):
    begin = np.round(estimate, 1)
    k, sizes = newton(0, begin)
    zeros.append(k)
    assert left < k.real < right and bottom < k.imag < top
    assert sizes[1] < 20 * sizes[0]**2
    difference = np.min(abs(spectrum - k**2)) / 2
    assert difference < 1e-6
    energy, width = k.real**2 / 2 - k.imag**2 / 2, -(k**2).imag
    print(f"s resonance {number}, start: {begin:.1f} bohr^-1")
    print("  Newton steps:", " ".join(f"{s:.1e}" for s in sizes), "bohr^-1")
    show("  k", k, "bohr^-1")
    print(f"  E = {energy:.7f}, Gamma = {width:.7f} hartree")
    print(f"  E = {energy * HARTREE_EV:.4f}, "
          f"Gamma = {width * HARTREE_EV:.4f} eV")
    print(f"  Difference from complex scaling: {difference:.1e} hartree")
assert all(abs(p - q) > 1e-3 for i, p in enumerate(zeros)
           for q in zeros[:i])

# The narrow zero seen from real momenta
k_narrow = zeros[0]
real_row = jost(0, k_narrow.real, barrier_reduced)[:, 0]
slope = -(real_row[3] / real_row[1]).imag
assert abs(slope * abs(k_narrow.imag) - 1) < 0.05
lifetime = TIME_AU / (-(k_narrow**2).imag)
print(f"Lifetime of s resonance 1: {lifetime * 1e18:.2f} as")
print(f"Phase-shift slope at Re k: {slope:.3f} bohr")
print(f"1/|Im k| of s resonance 1: {1 / abs(k_narrow.imag):.3f} bohr")

# Real ray against rotated ray for the broadest zero found
k_broad = zeros[-1]
assert k_broad.imag < -0.5
x1, x2 = 20.0, 30.0
on_real = [abs(jost(0, k_broad, barrier_reduced, 0.0, x)[1, 0])
           for x in (x1, x2)]
on_ray = [abs(jost(0, k_broad, barrier_reduced, None, x)[1, 0])
          for x in (x1, x2)]
rate = np.log(on_real[1] / on_real[0]) / (x2 - x1)
predicted = 2 * abs(k_broad.imag) - 1 + 2 * np.log(x2 / x1) / (x2 - x1)
assert abs(rate - predicted) < 0.05
assert on_ray[1] < 1e-5 and on_ray[1] < on_ray[0]
print(f"Broadest zero, ray angle: {-np.angle(k_broad):.4f} rad")
for x, p, q in zip((x1, x2), on_real, on_ray):
    print(f"  |F-| at x = {x:.0f} bohr: real ray {p:.2e}, rotated {q:.2e}")
print(f"  Growth rate: {rate:.4f}, predicted {predicted:.4f} bohr^-1")

# Above Im k = -1/2 the real ray converges, though slowly
for k in zeros:
    if -0.5 < k.imag < -0.1:
        slow = [abs(jost(0, k, barrier_reduced, 0.0, x)[1, 0])
                for x in (30.0, 60.0)]
        fast = abs(jost(0, k, barrier_reduced, None, 30.0)[1, 0])
        assert slow[1] < 0.01 * slow[0] and fast < 0.01 * slow[0]
        print(f"Zero with Im k = {k.imag:.4f} bohr^-1, |F-|:")
        print(f"  real ray, x = 30 and 60 bohr: {slow[0]:.2e}, {slow[1]:.2e}")
        print(f"  rotated ray, x = 30 bohr: {fast:.2e}")

# Narrowest p-wave resonance
k_scaled = np.sqrt(scaled_spectrum(1))
k_scaled = k_scaled[(abs(k_scaled) < 5) & (k_scaled.real > 1.5)]
k_reference = k_scaled[np.argmax(np.angle(k_scaled))]
k_p, _ = newton(1, np.round(k_reference, 1))
assert abs(k_p - k_reference) < 1e-6
show("Narrowest p resonance, k", k_p, "bohr^-1")
show("  E - i Gamma/2", k_p**2 / 2, "hartree")
print(f"  Difference from complex scaling: {abs(k_p - k_reference):.1e} bohr^-1")

print("all tests passed")
```

Running it gives:

```
Exponential test: a = -3.0 bohr^-2, k = (1-0.8j) bohr^-1
Ray angle with k r real: 0.6747 rad
Jost function, ray: 0.5841613 -1.1900214i 
Jost function, exact: 0.5841613 -1.1900214i 
Error at this angle: 1.9e-12
Error at angle + 0.1 rad: 2.0e-12
k-derivative, ray: 0.5693076 +0.8169760i bohr
Error of k-derivative: 7.9e-13 bohr
Barrier: U = 7.5 r^2 exp(-r) hartree, r in bohr
Barrier top at 2.0 bohr: 4.06006 hartree
Rectangle: Re k 2.0 to 4.0, Im k -1.3 to 0.4 bohr^-1
Contour count: 3.000000 -2.5e-08i
s resonance 1, start: 2.6-0.0j bohr^-1
  Newton steps: 1.7e-02 1.6e-03 1.3e-05 8.2e-10 bohr^-1
  k: 2.6177862 -0.0048799i bohr^-1
  E = 3.4263903, Gamma = 0.0255490 hartree
  E = 93.2368, Gamma = 0.6952 eV
  Difference from complex scaling: 1.7e-11 hartree
s resonance 2, start: 3.1-0.4j bohr^-1
  Newton steps: 4.8e-02 7.5e-03 1.5e-04 6.3e-08 2.1e-14 bohr^-1
  k: 3.1300424 -0.3571443i bohr^-1
  E = 4.8348068, Gamma = 2.2357533 hartree
  E = 131.5618, Gamma = 60.8379 eV
  Difference from complex scaling: 1.1e-11 hartree
s resonance 3, start: 3.4-1.0j bohr^-1
  Newton steps: 3.2e-03 3.2e-05 3.2e-09 bohr^-1
  k: 3.3983924 -0.9972519i bohr^-1
  E = 5.2772799, Gamma = 6.7781066 hartree
  E = 143.6021, Gamma = 184.4417 eV
  Difference from complex scaling: 1.0e-11 hartree
Lifetime of s resonance 1: 946.76 as
Phase-shift slope at Re k: 205.173 bohr
1/|Im k| of s resonance 1: 204.923 bohr
Broadest zero, ray angle: 0.2854 rad
  |F-| at x = 20 bohr: real ray 2.99e+11, rotated 3.20e-06
  |F-| at x = 30 bohr: real ray 1.40e+16, rotated 4.89e-10
  Growth rate: 1.0757, predicted 1.0756 bohr^-1
Zero with Im k = -0.3571 bohr^-1, |F-|:
  real ray, x = 30 and 60 bohr: 1.92e-01, 1.45e-04
  rotated ray, x = 30 bohr: 1.15e-10
Narrowest p resonance, k: 3.0503510 -0.1066417i bohr^-1
  E - i Gamma/2: 4.6466344 -0.3252945i hartree
  Difference from complex scaling: 5.1e-12 bohr^-1
all tests passed
```
